# Energy and mass of the two-dimensional Fröhlich polaron at weak coupling: test program

```python
"""Strictly two-dimensional Frohlich polaron at weak coupling.

Result under test: E(P) = -(pi/2) alpha + P^2/(m*/m), m*/m = 1 + pi alpha/8,
to first order in alpha. Energy unit: LO phonon energy hbar*omega.
Length unit: r = sqrt(hbar/(2 m omega)); momentum unit: hbar/r.
alpha: the usual three-dimensional Frohlich constant; m: bare band mass.
P: conserved total momentum; k: in-plane phonon wave vector.
In the plane, the sum of |V_k|^2 over phonons is
alpha * integral dk * (average over the direction of k).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh_tridiagonal
from scipy.special import ellipk, j0

pi = np.pi


def radial_nodes(count):
    """Quadrature nodes and weights for k from zero to infinity."""
    x, w = np.polynomial.legendre.leggauss(count)
    k = np.tan(pi * (x + 1) / 4)
    return k, w * pi / 4 * (1 + k**2)


def planar_shift(P):
    """Second-order binding divided by alpha, from its definition."""
    value, _ = dblquad(
        lambda angle, k: 1 / (1 + k*k - 2*P*k*np.cos(angle)) / pi,
        0, np.inf, 0, pi, epsabs=1e-9, epsrel=1e-9)
    return value


def fourth_order(P, kx, ky, strength):
    """Fourth-order energy for modes with squared couplings strength."""
    D = 1 + kx**2 + ky**2 - 2 * (P[0]*kx + P[1]*ky)
    S = D[:, None] + D[None, :]
    recoil = 2 * (np.outer(kx, kx) + np.outer(ky, ky))
    weight = np.outer(strength / D**2, strength / D**2)
    return -0.5 * np.sum(weight * S**2 * (1 / (S + recoil) - 1 / S))


def fock_ground(P, kx, ky, g, max_phonons):
    """Lowest energy by diagonalization in a truncated phonon space."""
    states = [s for s in itertools.product(range(max_phonons + 1),
              repeat=len(g)) if sum(s) <= max_phonons]
    index = {s: i for i, s in enumerate(states)}
    H = np.zeros((len(states), len(states)))
    for s, i in index.items():
        n = np.array(s)
        H[i, i] = (P[0] - n @ kx)**2 + (P[1] - n @ ky)**2 + n.sum()
        for mode in range(len(g)):
            up = list(s)
            up[mode] += 1
            j = index.get(tuple(up))
            if j is not None:
                H[i, j] = H[j, i] = g[mode] * np.sqrt(up[mode])
    return np.linalg.eigvalsh(H)[0]


def well_polaron(box, width, depth, points):
    """Binding/alpha, mass coefficient and lowest level of a finite well.

    Bulk phonons and all subbands of the box are included.
    """
    h = box / (points + 1)
    z = np.arange(1, points + 1) * h - box / 2
    potential = depth * np.clip((abs(z) - width/2) / h + 0.5, 0, 1)
    levels, states = eigh_tridiagonal(2 / h**2 + potential,
                                      -np.ones(points - 1) / h**2)
    overlap = states * states[:, [0]]
    distance = abs(z[:, None] - z[None, :])
    binding = mass = 0.0
    for k, dk in zip(*radial_nodes(60)):
        # The factor restores the integral of the kernel on the grid.
        kernel = np.exp(-k * distance) * np.tanh(k*h/2) / (k*h/2)
        form = np.sum(overlap * (kernel @ overlap), axis=0)
        D = 1 + k*k + levels - levels[0]
        binding += dk * np.sum(form / D)
        mass += dk * np.sum(2 * k*k * form / D**3)
    return binding, mass, levels[0]


# Planar coupling from bulk phonons, including out-of-plane separation.
for k, z in [(0.4, 0.7), (1.3, 0.5), (2.5, 1.0)]:
    integral = quad(lambda q: 1 / (k*k + q*q), 0, np.inf,
                    weight='cos', wvar=z)[0]
    assert abs(4 * integral - 2*pi/k * np.exp(-k*z)) < 1e-6

# Second-order dispersion and the two leading coefficients.
for P in (0.0, 0.5, 0.9):
    assert abs(planar_shift(P) - ellipk(P*P)) < 1e-6
binding_2d = planar_shift(0.0)
slope = [(planar_shift(P) - binding_2d) / P**2 for P in (0.05, 0.1)]
mass_2d = (4 * slope[0] - slope[1]) / 3
assert abs(binding_2d - pi/2) < 1e-7
assert abs(mass_2d - pi/8) < 1e-4


def bulk_formula(P):
    return np.arcsin(P) / P


for P in (0.2, 0.6):
    bulk = dblquad(lambda mu, q: 1 / (1 + q*q - 2*P*q*mu) / pi,
                   0, np.inf, -1, 1)[0]
    assert abs(bulk - bulk_formula(P)) < 1e-6
bulk_mass = (bulk_formula(0.01) - 1) / 0.01**2
assert abs(bulk_mass - 1/6) < 1e-4

# Perturbation formulas against diagonalization with three modes.
kx = np.array([0.6, -0.3, 0.9])
ky = np.array([0.2, 0.8, -0.5])
g = np.array([0.5, 0.6, 0.4])
P = np.array([0.2, 0.1])
scale = np.array([0.02, 0.04, 0.06, 0.08])
ratio = [(fock_ground(P, kx, ky, np.sqrt(s)*g, 6) - P @ P) / s
         for s in scale]
series = np.polyfit(scale, ratio, 3)
second = -np.sum(g**2 / (1 + kx**2 + ky**2 - 2*(P[0]*kx + P[1]*ky)))
assert abs(series[-1] - second) < 1e-6
assert abs(series[-2] - fourth_order(P, kx, ky, g**2)) < 1e-4

# Coherent-state upper bound beyond weak coupling, inversion-symmetric modes.
kx = np.array([0.7, 0.7, -0.7, -0.7])
ky = np.array([0.5, -0.5, 0.5, -0.5])
g = np.full(4, 0.7)
bound = -np.sum(g**2 / (1 + kx**2 + ky**2))
fock_energy = fock_ground(np.zeros(2), kx, ky, g, 8)
assert fock_energy < bound


# Continuum fourth order on a grid of modes.
def continuum_fourth(radial, angular):
    k, dk = radial_nodes(radial)
    angle = 2*pi * (np.arange(angular) + 0.5) / angular
    kx = np.outer(k, np.cos(angle)).ravel()
    ky = np.outer(k, np.sin(angle)).ravel()
    strength = np.repeat(dk / angular, angular)
    e = [fourth_order((p, 0.0), kx, ky, strength) for p in (0, 0.1, 0.2)]
    a, b = (e[1] - e[0]) / 0.01, (e[2] - e[0]) / 0.04
    return e[0], (4*a - b) / 3


coarse = continuum_fourth(24, 32)
energy_2, curvature_2 = continuum_fourth(36, 48)
k, dk = radial_nodes(300)
D = 1 + k*k
S = D[:, None] + D[None, :]
root = np.sqrt((2 + (k[:, None]-k)**2) * (2 + (k[:, None]+k)**2))
energy_2_radial = -0.5 * np.sum(np.outer(dk/D**2, dk/D**2)
                                * S**2 * (1/root - 1/S))
# One to two per cent allows for the finite angular grid at large k.
assert abs(energy_2 / energy_2_radial - 1) < 0.01
assert abs(curvature_2 / coarse[1] - 1) < 0.02
mass_second = mass_2d**2 - curvature_2

# Finite-well calculation against the planar and bulk limits.
narrow = well_polaron(0.02, 0.02, 0.0, 99)
assert abs(narrow[0] / (pi/2) - 1) < 0.03
assert abs(narrow[1] / (pi/8) - 1) < 0.03
wide = well_polaron(16.0, 16.0, 0.0, 319)
Pz = pi / 16
bulk_slope = (bulk_formula(np.sqrt(Pz**2 + 1e-4))
              - bulk_formula(Pz)) / 1e-4
# Walls and the grid spacing leave errors of several per cent.
assert abs(wide[0] / bulk_formula(Pz) - 1) < 0.05
assert abs(wide[1] / bulk_slope - 1) < 0.10

# Thermal absorption at P=0: no level shift, but a finite broadening.
eta = 0.01


def absorption(part):
    def f(k):
        return getattr(1 / (k*k - 1 - 1j*eta), part)
    return (quad(f, 0, 2, points=[1], limit=300)[0]
            + quad(f, 2, np.inf)[0])


assert abs(absorption('real')) < 0.02
assert abs(absorption('imag') - pi/2) < 0.002

# Rough parameters of a ZnO well between ZnMgO barriers.
mass_ratio, phonon_meV = 0.25, 72.0
eps_high, eps_static = 3.7, 8.5
width_nm, barrier_meV = 2.0, 300.0
temperature, density_cm2 = 300.0, 1e11
gap_eV, lattice_nm = 3.4, 0.325

meV = 1e-3 * const.e
m = mass_ratio * const.m_e
omega = phonon_meV * meV / const.hbar
r = np.sqrt(const.hbar / (2 * m * omega))
r_nm = r * 1e9
coulomb = const.e**2 / (4*pi*const.epsilon_0)
lattice_part = 1/eps_high - 1/eps_static
alpha = coulomb / const.hbar * np.sqrt(m / (2*const.hbar*omega)) * lattice_part

# Two static charges: phonon exchange must give the lattice Coulomb energy.
R, damping = 2.0, 0.05
exchange = 2 * alpha * quad(lambda k: np.exp(-damping*k) * j0(k*R),
                            0, 400, limit=2000)[0]
electrostatic = coulomb * lattice_part / (R*r) / (phonon_meV*meV)
assert abs(exchange / electrostatic - 1) < 0.001

energy_first = -binding_2d * alpha
mass_first = 1 + mass_2d * alpha
energy_correction = energy_2_radial * alpha**2
mass_correction = mass_second * alpha**2

well = well_polaron(12.0, width_nm/r_nm, barrier_meV/phonon_meV, 239)
well_coarse = well_polaron(12.0, width_nm/r_nm, barrier_meV/phonon_meV, 159)
assert abs(well[0] / well_coarse[0] - 1) < 0.02
assert abs(well[1] / well_coarse[1] - 1) < 0.02
assert 1 < well[0] < pi/2

kT_meV = const.k * temperature / meV
occupation = 1 / np.expm1(phonon_meV / kT_meV)
broadening = pi * alpha * occupation * phonon_meV
fermi_meV = pi * const.hbar**2 * density_cm2 * 1e4 / m / meV
bohr = const.physical_constants['Bohr radius'][0]
screen = (2 * mass_ratio / (eps_high * bohr) * r
          * (1 - np.exp(-fermi_meV / kT_meV)))
screened = quad(lambda k: (k/(k+screen))**2 / (1+k*k), 0, np.inf)[0]
screen_loss = 1 - screened / binding_2d
cutoff = pi * r_nm / lattice_nm
cutoff_loss = quad(lambda k: 1/(1+k*k), cutoff, np.inf)[0] / binding_2d


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}f} {unit}'.rstrip())


print('GENERAL COEFFICIENTS (energy in phonon quanta)')
show('2D binding / alpha', binding_2d, digits=6)
show('2D mass coefficient of alpha', mass_2d, digits=5)
show('3D mass coefficient of alpha', bulk_mass, digits=5)
show('K at P=0.5', planar_shift(0.5), digits=5)
show('K at P=0.9', planar_shift(0.9), digits=5)
show('2D energy coefficient of alpha^2', energy_2_radial)
show('2D mass coefficient of alpha^2', mass_second, digits=3)
show('four-mode test, coherent-state bound', bound)
show('four-mode test, diagonalized energy', fock_energy)
print('ROUGH INPUTS: ZnO WELL, ZnMgO BARRIERS')
show('band mass', mass_ratio, 'm0', 2)
show('LO phonon energy', phonon_meV, 'meV', 1)
show('high-frequency dielectric constant', eps_high, digits=1)
show('static dielectric constant', eps_static, digits=1)
show('well width', width_nm, 'nm', 1)
show('barrier height', barrier_meV, 'meV', 0)
show('temperature', temperature, 'K', 0)
print(f'sheet density: {density_cm2:.1e} cm^-2')
show('band gap', gap_eV, 'eV', 1)
show('in-plane lattice constant', lattice_nm, 'nm', 3)
print('STRICT 2D RESULTS')
show('alpha', alpha, digits=3)
show('polaron length r', r_nm, 'nm', 3)
show('first-order energy', energy_first, 'phonon quanta', 3)
show('first-order energy', energy_first * phonon_meV, 'meV', 1)
show('first-order mass ratio m*/m', mass_first, digits=3)
show('first-order polaron mass', mass_first * mass_ratio, 'm0', 3)
show('alpha^2 energy correction', energy_correction*phonon_meV, 'meV', 1)
show('alpha^2 addition to m*/m', mass_correction, digits=3)
print('SIZES OF NEGLECTED EFFECTS')
show('finite well: lowest level', well[2] * phonon_meV, 'meV', 0)
show('finite well: binding / alpha', well[0], digits=2)
show('finite well: mass coefficient', well[1], digits=3)
show('finite well: first-order energy', -well[0]*alpha*phonon_meV, 'meV', 0)
show('finite well: first-order m*/m', 1 + well[1]*alpha, digits=2)
show('thermal energy kT', kT_meV, 'meV', 1)
show('phonon occupation', occupation, digits=3)
show('absorption broadening hbar/tau at P=0', broadening, 'meV', 1)
show('Fermi energy at zero temperature', fermi_meV, 'meV', 2)
show('screening wave number times r', screen, digits=3)
show('binding lost to static screening', 100*screen_loss, '%', 0)
show('binding beyond lattice cutoff', 100*cutoff_loss, '%', 1)
show('phonon energy / band gap', phonon_meV/(1000*gap_eV)*100, '%', 1)
print('OK')
```

Running it gives:

```
GENERAL COEFFICIENTS (energy in phonon quanta)
2D binding / alpha: 1.570796
2D mass coefficient of alpha: 0.39270
3D mass coefficient of alpha: 0.16667
K at P=0.5: 1.68575
K at P=0.9: 2.28055
2D energy coefficient of alpha^2: -0.0640
2D mass coefficient of alpha^2: 0.127
four-mode test, coherent-state bound: -1.1264
four-mode test, diagonalized energy: -1.2106
ROUGH INPUTS: ZnO WELL, ZnMgO BARRIERS
band mass: 0.25 m0
LO phonon energy: 72.0 meV
high-frequency dielectric constant: 3.7
static dielectric constant: 8.5
well width: 2.0 nm
barrier height: 300 meV
temperature: 300 K
sheet density: 1.0e+11 cm^-2
band gap: 3.4 eV
in-plane lattice constant: 0.325 nm
STRICT 2D RESULTS
alpha: 1.049
polaron length r: 1.455 nm
first-order energy: -1.648 phonon quanta
first-order energy: -118.6 meV
first-order mass ratio m*/m: 1.412
first-order polaron mass: 0.353 m0
alpha^2 energy correction: -5.1 meV
alpha^2 addition to m*/m: 0.140
SIZES OF NEGLECTED EFFECTS
finite well: lowest level: 120 meV
finite well: binding / alpha: 1.09
finite well: mass coefficient: 0.237
finite well: first-order energy: -82 meV
finite well: first-order m*/m: 1.25
thermal energy kT: 25.9 meV
phonon occupation: 0.066
absorption broadening hbar/tau at P=0: 15.6 meV
Fermi energy at zero temperature: 0.96 meV
screening wave number times r: 0.135
binding lost to static screening: 30 %
binding beyond lattice cutoff: 4.5 %
phonon energy / band gap: 2.1 %
OK
```
